\section*{How Large Is the Penn Gap of GaN?}

\section*{The question}

Gallium nitride begins to absorb light strongly at a photon energy of roughly 3.4 eV, its minimum gap. Its electrons also screen a field that is far too slow to excite them, and this screening is summed up in the high-frequency permittivity $\varepsilon_\infty=5.35$. If one transition energy had to stand for all the electrons that do the screening, how large would it be, how would it scale with density and permittivity, and would it lie near the minimum gap?

That energy is the Penn gap $E_P$. It is defined here, in Gaussian units, by
\begin{equation}
\varepsilon_\infty=1+\left(\frac{\hbar\omega_p}{E_P}\right)^2,
\qquad
\omega_p^2=\frac{4\pi n e^2}{m},
\label{eq:def}
\end{equation}
where $n$ is the density of the electrons counted as active, $m$ the free-electron mass and $e$ the elementary charge. Penn's isotropic two-band model carries a further factor in the second term, which depends on the ratio of the gap to the free-electron Fermi energy; for GaN it is about 0.87 and would lower the result by about 0.7 eV. The convention here sets it to one, and the values below belong to this convention.

``High-frequency'' means above the lattice vibrations, so that the nuclei stand still, and well below the gap. The static permittivity of GaN, roughly 9 to 10, includes the motion of the ions and must not be put into \eqref{eq:def}.

\section*{The size}

Take eight valence electrons, three from Ga and five from N, in a formula unit of volume $\Omega=22.8$ \AA$^3$. Then
\begin{equation}
n=\frac{8}{22.8\times10^{-24}\ \mathrm{cm^3}}=3.51\times10^{23}\ \mathrm{cm^{-3}},
\qquad \hbar\omega_p=22.00\ \mathrm{eV}.
\end{equation}
Solving \eqref{eq:def} for $E_P$ gives
\begin{equation}
E_P=\frac{\hbar\omega_p}{\sqrt{\varepsilon_\infty-1}}
=\frac{22.00\ \mathrm{eV}}{\sqrt{4.35}}
=\frac{22.00\ \mathrm{eV}}{2.086}
=10.55\ \mathrm{eV}.
\label{eq:size}
\end{equation}
This is about 10.5 eV, or $1.69\times10^{-18}$ J, and 3.1 times the minimum gap. What such an energy means, and why it may lie so far above the band edge, follows from the response of the filled bands.

\section*{What the energy measures}

\subsection*{Permittivity as a sum over transitions}

Treat the electrons as independent, in a local periodic potential, with filled valence bands and empty conduction bands. Let each electron feel a weak additional potential energy $V(x)=U\cos qx$ of long wavelength, which already includes the macroscopic field of the induced charge. Induced fields that vary within a unit cell are neglected.

The force on an electron is $F=-dV/dx=qU\sin qx$. Let $aF$ be the resulting displacement summed over the electrons in unit volume; this defines $a$. Electrons carry charge $-e$, so the polarization is $P=-eaF$. The force in a field $\mathcal E$ is $F=-e\mathcal E$, hence $P=e^2a\,\mathcal E$. From $\varepsilon_\infty\mathcal E=\mathcal E+4\pi P$,
\begin{equation}
\varepsilon_\infty-1=4\pi e^2a .
\label{eq:epsa}
\end{equation}
A displacement that varies in space changes the number density by
\begin{equation}
\delta n=-\frac{d(aF)}{dx}=-aq^2U\cos qx .
\end{equation}

The energy of the electrons gives $a$. If the potential is switched on as $\lambda V$, the energy grows at the rate $dW/d\lambda=\int V\,(n_0+\lambda\,\delta n)\,d^3r$. The unperturbed density $n_0$ contributes nothing, because it has no component at the small wave number $q$. Integrating $\lambda$ from 0 to 1 gives a factor $\tfrac12$, and the mean of $\cos^2qx$ gives another, so in a volume $\mathcal V$
\begin{equation}
W=-\tfrac14\,aq^2U^2\,\mathcal V .
\label{eq:W1}
\end{equation}

Second-order perturbation theory gives the same energy. Write $\rho=e^{iqx}$, so that $V=\tfrac U2(\rho+\rho^\dagger)$. From a valence state $v$ of wave number $k$, the two terms lead to final states at $k+q$ and $k-q$. These are different states, so no cross terms arise. Without magnetism, time reversal makes the total contributions of $\rho$ and $\rho^\dagger$ equal. With $E_{cv}=E_c-E_v$,
\begin{equation}
W=-\frac{U^2}{4}\sum_{v,c}\frac{|\rho_{cv}|^2+|(\rho^\dagger)_{cv}|^2}{E_{cv}}
=-\frac{U^2}{2}\sum_{v,c}\frac{|\rho_{cv}|^2}{E_{cv}} .
\label{eq:W2}
\end{equation}
Define the oscillator strength, a pure number, by
\begin{equation}
f_{cv}=\frac{2m}{\hbar^2q^2}\,E_{cv}\,|\rho_{cv}|^2\qquad(q\to0).
\label{eq:f}
\end{equation}
Equating \eqref{eq:W1} and \eqref{eq:W2} and eliminating $|\rho_{cv}|^2$ yields
\begin{equation}
a=\frac{2}{q^2\mathcal V}\sum_{v,c}\frac{|\rho_{cv}|^2}{E_{cv}}
=\frac{\hbar^2}{m\mathcal V}\sum_{v,c}\frac{f_{cv}}{E_{cv}^2}.
\label{eq:a}
\end{equation}

\subsection*{The total strength}

A local potential commutes with $\rho$, so only the kinetic energy contributes to the commutator of $H$ with $\rho$. Since $[p_x,\rho]=\hbar q\rho$,
\begin{equation}
[H,\rho]=\frac{1}{2m}[p_x^2,\rho]=\frac{\hbar q}{2m}(p_x\rho+\rho p_x).
\label{eq:comm}
\end{equation}
The matrix element of the left side between $c$ and $v$ is $E_{cv}\rho_{cv}$. For $q\to0$ the right side becomes $(\hbar q/m)p_{cv}$, with $p_{cv}$ the matrix element of $p_x$. Inserting $\rho_{cv}=\hbar q\,p_{cv}/(mE_{cv})$ in \eqref{eq:f} gives
\begin{equation}
f_{cv}=\frac{2|p_{cv}|^2}{mE_{cv}} .
\label{eq:fp}
\end{equation}

Now commute \eqref{eq:comm} with $\rho^\dagger$, using $[p_x,\rho^\dagger]=-\hbar q\rho^\dagger$ and $\rho\rho^\dagger=1$:
\begin{equation}
[[H,\rho],\rho^\dagger]=\frac{\hbar q}{2m}(-2\hbar q)=-\frac{\hbar^2q^2}{m}.
\end{equation}
Written out, the double commutator is $H\rho\rho^\dagger-\rho H\rho^\dagger-\rho^\dagger H\rho+\rho^\dagger\rho H$. Taking its mean in a state $v$ and inserting a complete set of states $j$ in the middle terms gives
\begin{equation}
\sum_j(E_j-E_v)\left(|\rho_{jv}|^2+|(\rho^\dagger)_{jv}|^2\right)=\frac{\hbar^2q^2}{m}.
\label{eq:double}
\end{equation}
Sum this over all filled $v$. If $j$ is filled as well, the pair appears twice, once in each order. The bracket is unchanged by the exchange of $j$ and $v$, while the energy difference changes sign, so these terms cancel. Transitions to empty states remain. The two terms in the bracket contribute equally to the total, and with \eqref{eq:f} the result for $N_{\rm tot}$ electrons is
\begin{equation}
\sum_{v,c}f_{cv}=N_{\rm tot}.
\label{eq:sum}
\end{equation}

\subsection*{The average and its lower bound}

Let $\langle\cdots\rangle$ denote the average over transitions with weight $f_{cv}/N_{\rm tot}$. Equations \eqref{eq:epsa}, \eqref{eq:a} and \eqref{eq:sum}, with $n=N_{\rm tot}/\mathcal V$, give
\begin{equation}
\varepsilon_\infty-1=\frac{4\pi ne^2\hbar^2}{m}\left\langle\frac1{E^2}\right\rangle
=(\hbar\omega_p)^2\left\langle\frac1{E^2}\right\rangle .
\end{equation}
Comparison with \eqref{eq:def} identifies the Penn gap:
\begin{equation}
\frac1{E_P^2}=\left\langle\frac1{E^2}\right\rangle .
\label{eq:mean}
\end{equation}
It is an average over the whole spectrum and need not coincide with the energy of any band edge. No direct transition lies below the minimum direct gap $E_{\min}$, and no strength is negative, so $\langle1/E^2\rangle\le1/E_{\min}^2$ and $E_P\ge E_{\min}$. Equality requires all the strength to sit at $E_{\min}$.

A one-dimensional crystal provides a test. With $\hbar=m=1$ and unit lattice constant, let spinless electrons move in the potential $6\cos2\pi x+4\cos4\pi x$. With one filled band, the density induced by a slow potential, extrapolated to $q\to0$, gives $a=0.02345$; the momentum matrix elements with \eqref{eq:mean} give the same digits. With two filled bands the values are 0.05894 and 0.05896. The minimum gaps are 5.359 and 4.734, the average gaps 6.530 and 5.824. Here the average lies only about a fifth above the minimum. The inequality alone therefore does not explain a factor of three; that requires a spectrum whose strength lies mostly far above the edge.

\section*{Why the band edge counts for so little}

Let $s$ be the share of strength at energies up to $E_1$. Each such transition has $1/E^2\ge1/E_1^2$, and together they carry the weight $s$ in the average. The others contribute positive amounts, so $1/E_P^2\ge s/E_1^2$, or
\begin{equation}
s\le\left(\frac{E_1}{E_P}\right)^2 .
\end{equation}
For the first 1 eV above the edge of GaN, $E_1=4.4$ eV and the bound is 17.4\%. This is a ceiling; a band model gives an estimate of the share itself.

Near its minimum the conduction band has effective mass $m^*$. Moving by $\kappa$ from the minimum, which lies at wave number $k_0$, adds $\hbar^2\kappa^2/2m+\hbar\kappa(p_x+\hbar k_0)/m$ to the Hamiltonian of the periodic part of the wave function. The constant $\hbar k_0$ does not connect different bands, and the energy change linear in $\kappa$ vanishes at a minimum. To second order in $\kappa$ the energy changes by
\begin{equation}
\frac{\hbar^2\kappa^2}{2m}+\frac{\hbar^2\kappa^2}{m^2}\sum_j\frac{|p_{jc}|^2}{E_c-E_j}
\equiv\frac{\hbar^2\kappa^2}{2m^*},
\end{equation}
so that $m/m^*=1+\sum_j2|p_{jc}|^2/[m(E_c-E_j)]$. In the one-dimensional crystal, the curvature at the bottom of the second band and this sum both give 4.6139.

For GaN, keep one valence partner for each direction of the field, at distance $E_{\min}$, and write $E_K=2|p_{cv}|^2/m$. With the rough value $m^*=0.20\,m$,
\begin{equation}
E_K=\left(\frac m{m^*}-1\right)E_{\min}=4\times3.4\ \mathrm{eV}=13.6\ \mathrm{eV}.
\end{equation}
If $p_{cv}$ is constant near the edge, \eqref{eq:fp} gives $f=E_K/E$. A single transition at the edge thus has a strength of 4, which is not small. What is small is the number of such transitions. Counting both spins, a formula unit has $2\Omega\,4\pi k^2dk/(2\pi)^3=\Omega k^2dk/\pi^2$ states in a shell of wave number, so the edge holds
\begin{equation}
N_{\rm edge}=\frac{\Omega}{\pi^2}\int_0^{k_1}\frac{E_K}{E(k)}\,k^2\,dk,
\qquad E(k)=E_{\min}+\frac{\hbar^2k^2}{2\mu}
\end{equation}
electrons' worth of strength per formula unit. For a reduced mass $\mu=0.18\,m$ (rough) and a window $\Delta=1$ eV, $k_1=\sqrt{2\mu\Delta}/\hbar=0.217$ \AA$^{-1}$ and $N_{\rm edge}=0.027$, or 0.34\% of the eight electrons. For a window much narrower than the gap, $E(k)\approx E_{\min}$, the integral is proportional to $k_1^3$, and the share grows as $\Delta^{3/2}$.

In the permittivity each unit of strength has the additional weight $1/E^2$:
\begin{equation}
\delta\varepsilon_{\rm edge}=\frac{(\hbar\omega_p)^2}{8}\,\frac{\Omega}{\pi^2}
\int_0^{k_1}\frac{E_K}{E(k)^3}\,k^2\,dk=0.104 ,
\end{equation}
which is 2.4\% of $\varepsilon_\infty-1=4.35$. The low energy enhances the edge about sevenfold, from 0.34\% to 2.4\%, but this cannot make up for the scarcity of states. The attraction between electron and hole, left out here, would raise the edge contribution, possibly severalfold, so the 2.4\% belongs to the independent-electron picture and is not an upper limit.

\section*{How it scales}

From \eqref{eq:size}, with $N$ active electrons per formula unit,
\begin{equation}
E_P\propto\sqrt{\frac{N}{\Omega(\varepsilon_\infty-1)}},
\qquad
\frac{\delta E_P}{E_P}\approx\frac12\left(\frac{\delta N}{N}-\frac{\delta\Omega}{\Omega}-\frac{\delta\varepsilon_\infty}{\varepsilon_\infty-1}\right)
\end{equation}
for small changes. The square root makes the estimate forgiving. At fixed density, raising or lowering $\varepsilon_\infty$ by 0.2 gives 10.31 or 10.80 eV.

The minimum gap does not appear in this law. To see when it would matter, place a share $s$ of the strength at $E_{\min}$ and the rest at a high energy $E_h$:
\begin{equation}
\frac1{E_P^2}=\frac{s}{E_{\min}^2}+\frac{1-s}{E_h^2}.
\end{equation}
For $E_{\min}\gg\sqrt s\,E_h$ and $s\ll1$ the second term dominates and $E_P\approx E_h$, whatever the minimum gap. In the opposite limit, $E_{\min}\ll\sqrt s\,E_h$, the first dominates and $E_P\approx E_{\min}/\sqrt s$: the Penn gap follows the minimum gap but still exceeds it by a large factor. With $s=0.0034$ and $E_h$ near 10.5 eV the crossover lies near 0.6 eV. This value depends on the window used to define $s$ (about 0.3 eV for a window of 0.3 eV, 1.2 eV for one of 3 eV), but it stays well below the gap of GaN. This comparison holds $s$ fixed; in a real series of materials the masses and matrix elements, and with them $s$, change along with the gap.

\section*{How far the number can be trusted}

\textbf{The electron count.} Gallium has ten 3d electrons, which also polarize. Suppose first that they carry a strength of ten at a mean transition energy of 30 eV, a deliberately low value, not far above the onset of their absorption, that overstates their effect. They then contribute
\begin{equation}
\delta\varepsilon_d=\frac{10}{8}\left(\frac{22.00}{30}\right)^2=0.67 .
\end{equation}
The eight valence electrons would be left with $4.35-0.67=3.68$, and their average gap would rise by 8.8\% to 11.47 eV. The real shell is much stiffer, because most of its strength goes to f-like states far above the onset. For a free Ga atom or ion, in the local-density independent-electron picture, its polarizability is about 1.7 to 2.4 $a_0^3$ ($a_0$ the Bohr radius). With one such shell per formula unit this gives $\delta\varepsilon_d\approx0.14$ to 0.19 and a valence gap of about 10.7 to 10.8 eV; the value in the crystal may differ somewhat. Counting all 18 electrons with the full permittivity gives 15.82 eV instead. This is no contradiction: it is the average over a different set of transitions, which includes the high-lying ones of the d shell. A Penn gap has a meaning only together with its electron count.

The sum rule \eqref{eq:sum} holds for all electrons together. For the valence electrons alone, the terms in \eqref{eq:double} that lead down to filled inner shells are negative, so the transitions to empty states must add up to more than eight. An excess of 10\%, taken as an example, would give 11.06 eV.

\textbf{The frequency.} A transition responds like an oscillator of natural frequency $E/\hbar$. Driven at $\omega$, its displacement is proportional to $1/(E^2-\hbar^2\omega^2)$ in place of $1/E^2$. With all the strength at $E_P$, the permittivity at a photon energy of 2 eV is
\begin{equation}
\varepsilon=1+\frac{22.00^2}{10.55^2-2^2}=5.51 .
\end{equation}
A spread-out spectrum with the same $E_P$ disperses at least as strongly below the gap. With $y=1/E^2$, the response $y/(1-\hbar^2\omega^2y)$ is a convex function of $y$, so its average is no smaller than its value at the average $y$. A refractive index measured in the visible should therefore be extrapolated to low photon energy before it is used in \eqref{eq:size}.

\textbf{The real device.} The inputs are typical of GaN: a gap of roughly 3.4 eV, an electron mass of roughly $0.2\,m$ and a high-frequency permittivity a little above 5. The crystal is uniaxial, and the variation of 0.2 in $\varepsilon_\infty$ considered above is meant to cover the difference between its axes. A power transistor runs hot. If all transition energies fell by 0.2 eV at fixed density, a rough allowance for several hundred kelvin of heating, the single-oscillator permittivity would rise to 5.52. At a photon energy of 2 eV heavy doping matters less: $10^{19}$ carriers per cm$^3$ with mass $0.20\,m$ have an unscreened plasma energy of 0.263 eV, and their free motion ($E=0$) contributes $-(0.263/2)^2=-0.017$ to the permittivity there. By filling states at the band edge they also block transitions of strength 4, which in the two-band estimate above removes a further $0.20\times0.263^2\times4/(3.4^2-2^2)=0.007$. The free part grows as $1/\omega^2$ towards lower photon energy and reaches $-1$ at 0.263 eV, so it must be removed before data from doped material are extrapolated. Of the corrections sized here, the d electrons, the uncertainty in $\varepsilon_\infty$ and the excess valence strength each move the number by a few tenths of an eV; the shift of 0.9 eV for the d electrons holds only for the assumed 30 eV. Local fields within the cell and the interaction of electron and hole have not been sized.

None of these corrections brings the Penn gap near 3.4 eV. The two energies answer different questions. In the independent-electron picture the minimum direct gap marks where direct absorption starts, while the Penn gap tells how stiffly the valence electrons as a whole resist a field. It should not be used as a threshold for absorption or for the creation of electron-hole pairs. The computed values are collected in the numerical output below.

\section*{Computed results}
\begin{verbatim}
1D test crystal (hbar = m = lattice constant = 1)
 filled bands 1: strength sum 1.00000
  polarizability, density response: 0.02345
  polarizability, from mean gap:    0.02345
  minimum gap 5.359, mean (Penn) gap 6.530
 filled bands 2: strength sum 2.00000
  polarizability, density response: 0.05894
  polarizability, from mean gap:    0.05896
  minimum gap 4.734, mean (Penn) gap 5.824
 inverse mass: curvature 4.6139, sum 4.6139
GaN estimate
 valence electrons 8, volume 22.8 A^3, eps 5.35
 electron density: 3.5088e+23 cm^-3
 plasma energy: 22.00 eV
 square root of eps - 1: 2.0857
 Penn gap: 10.55 eV = 1.690e-18 J
 minimum gap (rough): 3.4 eV, ratio 3.10
Edge region: first 1.0 eV above the minimum gap
 electron mass 0.2 m, reduced mass 0.18 m
 Kane energy: 13.6 eV, largest k: 0.217 1/A
 strength: 0.0270 electrons of 8
 share of strength: 0.34 %
 upper bound on that share: 17.4 %
 part of eps - 1: 0.104 of 4.35
 as a share: 2.4 %
Neglected effects
 10 d electrons at 30 eV: eps part 0.67
  Penn gap of the 8 with that part removed: 11.47 eV
  change: 8.8 %
 mean gap if all 18 are counted: 15.82 eV
 10 % more valence strength: 11.06 eV
 eps higher by 0.2: 10.31 eV
 eps lower by 0.2: 10.80 eV
 eps at photon energy 2.0 eV: 5.51
 eps if all transitions drop by 0.2 eV: 5.52
 free carriers 1e+19 cm^-3: plasma 0.263 eV
  their part of eps at 2.0 eV: -0.0172
\end{verbatim}
